# The Reactive-Flux Plateau of a Double-Well Hop and Its Kramers Limit: a program that tests the result

```python
# RESULT UNDER TEST: for Langevin motion in V = Vb (1 - x^2/a^2)^2 the reactive-flux
# plateau kappa = k / k_TST tends, for Vb >> kT and friction that is not weak, to
#     kappa_K = sqrt(1 + g^2/4) - g/2,     g = friction rate / barrier frequency.
# Reduced units: length a (half the hop length), time 1/omega_b, omega_b^2 = 4 Vb/(m a^2).
# Then the acceleration is x (1 - x^2), and the thermal velocity variance is 1/(4 B),
# with B = Vb/kT.  k is the one-way rate left -> right; populations relax at rate 2k.
import numpy as np
from scipy import constants as const, sparse
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse.linalg import splu
from scipy.special import expit

DT = 0.04                                   # time step in units of 1/omega_b
rng = np.random.default_rng(2024)


def kramers(g):
    return np.sqrt(1 + g * g / 4) - g / 2


def parabolic_kappa(g, t):
    """Closed form of kappa(t) for a purely parabolic barrier."""
    root = np.sqrt(g * g / 4 + 1)
    up, down = -g / 2 + root, -g / 2 - root
    chi = (np.exp(up * t) - np.exp(down * t)) / (up - down)
    resp = (up * np.exp(down * t) - down * np.exp(up * t)) / (up - down)
    return chi / np.sqrt(resp**2 - 1)


def moment_kappa(drift, noise, start_cov, t):
    """kappa(t) of a linear Langevin system from integrated covariance equations.
    Variables (x, v, ...), unit thermal velocity variance."""
    n = len(drift)

    def rhs(_, c):
        c = c.reshape(n, n)
        return (drift @ c + c @ drift.T + noise).ravel()
    sol = solve_ivp(rhs, (0, t), start_cov.ravel(), rtol=1e-9, atol=1e-12)
    return expm(drift * t)[0, 1] / np.sqrt(sol.y[0, -1])


def discrete_kappa(g, t):
    """Parabolic-barrier kappa of the BAOAB map itself, without sampling noise."""
    c = np.exp(-g * DT)
    kick = np.array([[1, 0], [DT / 2, 1]])
    move = np.array([[1, DT / 2], [0, 1]])
    step = kick @ move @ np.diag([1, c]) @ move @ kick
    noise = kick @ move @ np.array([0, np.sqrt(1 - c * c)])
    mean, cov = np.array([0.0, 1.0]), np.zeros((2, 2))
    for _ in range(round(t / DT)):
        mean = step @ mean
        cov = step @ cov @ step.T + np.outer(noise, noise)
    return mean[0] / np.sqrt(mean[0]**2 + cov[0, 0])


def reactive_flux(g, B, pairs, t_end, track=False):
    """Launch pairs +v, -v with common noise from x = 0, v flux-weighted (Rayleigh)."""
    s = np.sqrt(1 / (4 * B))
    c = np.exp(-g * DT)
    amp = s * np.sqrt(1 - c * c)
    v0 = s * np.sqrt(-2 * np.log(1 - rng.random(pairs)))
    v = np.array([v0, -v0])
    x = np.zeros_like(v)
    steps = round(t_end / DT)
    begin, middle = int(0.7 * steps), int(0.85 * steps)
    curve = np.ones(steps + 1)              # kappa(0+) = 1
    early, late = np.zeros(pairs), np.zeros(pairs)
    first_side = np.zeros_like(v)           # side of the first well bottom reached
    force = x * (1 - x * x)
    for i in range(1, steps + 1):
        v += 0.5 * DT * force
        x += 0.5 * DT * v
        v *= c
        v += amp * rng.standard_normal(pairs)
        x += 0.5 * DT * v
        force = x * (1 - x * x)
        v += 0.5 * DT * force
        diff = (x[0] > 0).astype(float) - (x[1] > 0)
        curve[i] = diff.mean()
        if i > middle:
            late += diff
        elif i > begin:
            early += diff
        if track:
            new = (first_side == 0) & (np.abs(x) >= 1)
            first_side[new] = np.sign(x[new])
    per_pair = (early + late) / (steps - begin)
    drift = late.mean() / (steps - middle) - early.mean() / (middle - begin)
    error = per_pair.std() / np.sqrt(pairs)
    return curve, per_pair.mean(), error, drift, first_side


def tst_rate(B):
    """k_TST / omega_b with the full configurational integral of one well."""
    well = quad(lambda u: np.exp(-B * (1 - u * u)**2), 0, 2.5, points=[1.0])[0]
    return np.sqrt(1 / (4 * B)) / np.sqrt(2 * np.pi) * np.exp(-B) / well


def decay_kappa(g, B, points=240, hermite=60):
    """k / k_TST from the slowest odd-parity decay rate (= 2k) of Klein-Kramers.
    Even Hermite orders live on x = i h, odd orders on x = (i + 1/2) h."""
    h = 1.7 / points
    s = np.sqrt(1 / (4 * B))

    def pot(u):
        return B * (1 - u * u)**2
    whole = pot(h * np.arange(1, points + 1))
    half = pot(h * (np.arange(points) + 0.5))
    to_half = sparse.diags([np.exp((whole - half) / 2),
                            -np.exp((whole[:-1] - half[1:]) / 2)], [0, -1]) * (s / h)
    to_whole = sparse.diags([-np.exp((half - whole) / 2),
                             np.exp((half[1:] - whole[:-1]) / 2)], [0, 1]) * (s / h)
    order = np.arange(hermite)
    ladder = np.sqrt(order[1:])
    odd = sparse.diags([ladder * (order[1:] % 2 == 1)], [-1])
    even = sparse.diags([ladder * (order[1:] % 2 == 0)], [-1])
    op = sparse.kron(sparse.diags([g * order], [0]), sparse.identity(points))
    op = op + sparse.kron(odd, to_half) - sparse.kron(odd.T, to_half.T)
    op = op + sparse.kron(even, to_whole) - sparse.kron(even.T, to_whole.T)
    lu = splu(sparse.csc_matrix(op))
    vec = np.zeros(points * hermite)
    vec[:points] = np.exp(-whole / 2)
    for _ in range(6):                      # inverse iteration
        vec /= np.linalg.norm(vec)
        new = lu.solve(vec)
        rate = (new @ vec) / (new @ new)
        vec = new
    return rate / 2 / tst_rate(B)


# ---- worked example: Cu adatom hop on a square fcc-Cu surface, rough inputs ----
barrier_eV, hop_nm, temp_K, mass_u = 0.50, 0.255, 450.0, 63.5
main_friction, memory_ps, barrier_error_eV = 10.0, 0.02, 0.05
frictions = [5.0, 10.0, 30.0, 60.0]         # 1/ps
weak_friction = 0.3                         # 1/ps
mass = mass_u * const.atomic_mass
half_hop = hop_nm * 1e-9 / 2
kT_eV = const.k * temp_K / const.e
B = barrier_eV / kT_eV
omega_b = np.sqrt(4 * barrier_eV * const.e / (mass * half_hop**2)) * 1e-12   # 1/ps
omega_0 = np.sqrt(2) * omega_b
g_main = main_friction / omega_b
print(f"Barrier {barrier_eV:.2f} eV; hop length {hop_nm:.3f} nm; T {temp_K:.0f} K")
print(f"Mass {mass_u:.1f} u; kT {kT_eV:.5f} eV; barrier/kT {B:.3f}")
print(f"omega_b {omega_b:.3f} 1/ps; omega_0 {omega_0:.3f} 1/ps")
print(f"Time step {DT:.2f}/omega_b = {1000 * DT / omega_b:.3f} fs")

# curvatures of the potential by finite differences (V/Vb, x/a)
def shape(u):
    return (1 - u * u)**2


def curvature(u, e=1e-3):
    return (shape(u + e) - 2 * shape(u) + shape(u - e)) / e**2


assert abs(curvature(0) + 4) < 1e-4 and abs(curvature(1) - 8) < 1e-4

# parabolic-barrier formula against the moment equations
for g in (0.4, g_main, 4.0):
    A2 = np.array([[0, 1], [1, -g]])
    for t in (0.5, 2.0, 6.0):
        direct = moment_kappa(A2, np.diag([0, 2 * g]), np.diag([0.0, 1.0]), t)
        assert abs(direct - parabolic_kappa(g, t)) < 1e-5
    assert abs(parabolic_kappa(g, 40.0) - kramers(g)) < 1e-6

# energy lost in one round trip through a well, in units of kT
orbit = 2 * quad(lambda u: np.sqrt(max(0.0, (1 - (1 - u * u)**2) / 2)),
                 0, np.sqrt(2))[0]
assert abs(orbit * 4 * B - 16 * B / 3) < 1e-5 * B

# plateaus at four frictions
pairs = 50000
print(f"Trajectory pairs per friction: {pairs}")
print("Columns: friction 1/ps, friction/omega_b, loss/kT, then kappa from")
print("  trajectories, its standard error, decay rate, Kramers; step error")
store = {}
for fr in frictions:
    g = fr / omega_b
    t_end = 8 / kramers(g)
    curve, plateau, err, drift, _ = reactive_flux(g, B, pairs, t_end)
    exact, theory = decay_kappa(g, B), kramers(g)
    step_error = discrete_kappa(g, t_end) - parabolic_kappa(g, round(t_end / DT) * DT)
    print(f"  {fr:4.0f} {g:6.3f} {16 * g * B / 3:6.1f} | {plateau:.4f} {err:.4f} "
          f"{exact:.4f} {theory:.4f} | {step_error:+.5f}")
    assert abs(step_error) < 0.002
    assert abs(drift) < 0.004               # flat plateau
    assert abs(plateau - exact) < 4 * err + 0.002
    assert abs(exact / theory - 1) < 0.025
    assert abs(plateau - theory) < 4 * err + 0.02 * theory
    store[fr] = (curve, plateau, err, exact, t_end, drift)

# convergence of the decay-rate calculation at the hardest (lowest) friction
g_low = frictions[0] / omega_b
fine = decay_kappa(g_low, B, points=320, hermite=80)
change = fine / store[frictions[0]][3] - 1
assert abs(change) < 3e-3
print(f"Decay-rate kappa, change on finer grid and basis: {100 * change:+.4f} %")

# time dependence at the main friction
curve, plateau, err, exact, t_end, drift = store[main_friction]
print(f"kappa(t) at {main_friction:.0f} 1/ps: time fs, trajectories, parabolic barrier")
for t in (0.4, 1.0, 2.0, 4.0, 8.0):
    seen, formula = curve[round(t / DT)], parabolic_kappa(g_main, t)
    assert abs(seen - formula) < 0.015
    print(f"  {1000 * t / omega_b:6.1f} {seen:.4f} {formula:.4f}")
print(f"Plateau window {700 * t_end / omega_b:.0f} to {1000 * t_end / omega_b:.0f} fs; "
      f"late minus early half {drift:+.5f}")

# rates
unit = omega_b * 1e12                       # 1/s
k_tst = tst_rate(B) * unit
k_harm = omega_0 * 1e12 / (2 * np.pi) * np.exp(-B)
k_flux, k_decay, k_kramers = plateau * k_tst, exact * k_tst, kramers(g_main) * k_harm
assert abs(k_tst / k_harm - 1) < 0.03
assert abs(k_flux / k_kramers - 1) < 0.04
print(f"k_TST full integral {k_tst:.4e} 1/s; harmonic {k_harm:.4e} 1/s")
print(f"k reactive flux {k_flux:.4e} +- {err * k_tst:.1e} 1/s")
print(f"k decay rate {k_decay:.4e} 1/s; k Kramers {k_kramers:.4e} 1/s")
print(f"Inverse rate 1/k for one of the four hop directions, reactive flux {1e6 / k_flux:.4f} microseconds")

# finite-barrier deviation at the strongest friction
g_strong = frictions[-1] / omega_b
deviations = []
for b in (8.0, 16.0):
    dev = decay_kappa(g_strong, b) / kramers(g_strong) - 1
    gauss = np.sqrt(np.pi / (2 * b))
    true = 2 * quad(lambda u: np.exp(-2 * b * u * u + b * u**4), 0, 1)[0]
    limit = gauss / true - 1
    assert abs(limit + 3 / (16 * b)) < 0.5 / b**2
    deviations.append(dev)
    print(f"Barrier/kT {b:.0f}, {frictions[-1]:.0f} 1/ps: kappa/Kramers - 1 = "
          f"{100 * dev:+.3f} %; strong-friction limit {100 * limit:+.3f} %; "
          f"leading term {-100 * 3 / (16 * b):+.3f} %")
assert deviations[0] < deviations[1] < 0
assert 1.6 < deviations[0] / deviations[1] < 2.8

# weak friction: Kramers value fails because of returns through the well
g_weak = weak_friction / omega_b
weak_pairs = 5000
_, weak, weak_err, weak_drift, side = reactive_flux(g_weak, B, weak_pairs, 300.0, True)
assert np.all(side != 0)
first = 0.5 * (side[0] - side[1]).mean()
assert abs(weak_drift) < 0.03
assert weak < 0.8 * kramers(g_weak)
assert abs(first - kramers(g_weak)) < 0.02
print(f"Weak friction {weak_friction:.1f} 1/ps, {weak_pairs} pairs: "
      f"loss/kT {16 * g_weak * B / 3:.2f}")
print(f"  plateau {weak:.3f} +- {weak_err:.3f}; Kramers {kramers(g_weak):.3f}; "
      f"first well reached {first:.3f}")

# ---- sizes of neglected effects ----
xb = const.hbar * omega_b * 1e12 / (const.k * temp_K)
x0 = const.hbar * omega_0 * 1e12 / (const.k * temp_K)
tunnel = (xb / 2) / np.sin(xb / 2)
tunnel_direct = quad(lambda y: np.exp(-y) * expit(2 * np.pi * y / xb),
                     -3, 40, points=[-0.3, 0, 0.3, 2], limit=200)[0]
assert abs(tunnel - tunnel_direct) < 1e-6
zero_point = 2 * np.sinh(x0 / 2) / x0
levels = np.exp(-x0 * (np.arange(400) + 0.5)).sum()
assert abs(zero_point - 1 / (x0 * levels)) < 1e-9
print(f"Tunnelling factor {tunnel:.5f}; well quantum factor {zero_point:.5f}; "
      f"product {tunnel * zero_point:.5f}")

tau = memory_ps * omega_b                   # exponential friction memory
memory = brentq(lambda r: r * r + r * g_main / (1 + r * tau) - 1, 0, 1)
A3 = np.array([[0, 1, 0], [1, 0, 1], [0, -g_main / tau, -1 / tau]])
direct = moment_kappa(A3, np.diag([0, 0, 2 * g_main / tau**2]),
                      np.diag([0, 1, g_main / tau]), 14.0)
assert abs(direct - memory) < 1e-5
print(f"Memory time {memory_ps:.2f} ps: Grote-Hynes kappa {memory:.4f}, "
      f"change {100 * (memory / kramers(g_main) - 1):+.2f} %")

omega_cos = 2 * np.pi / (2 * half_hop) * np.sqrt(barrier_eV * const.e / (2 * mass)) * 1e-12
k_cos = omega_cos * 1e12 / (2 * np.pi) * np.exp(-B) * kramers(main_friction / omega_cos)
print(f"Cosine row: frequency {omega_cos:.3f} 1/ps, Kramers rate / double-well rate "
      f"{k_cos / k_kramers:.3f}")
print(f"Barrier error of {barrier_error_eV:.2f} eV changes exp(-Vb/kT) by a factor "
      f"{np.exp(barrier_error_eV / kT_eV):.2f}")
print("OK")
```

Output:

```
Barrier 0.50 eV; hop length 0.255 nm; T 450 K
Mass 63.5 u; kT 0.03878 eV; barrier/kT 12.894
omega_b 13.673 1/ps; omega_0 19.336 1/ps
Time step 0.04/omega_b = 2.926 fs
Trajectory pairs per friction: 50000
Columns: friction 1/ps, friction/omega_b, loss/kT, then kappa from
  trajectories, its standard error, decay rate, Kramers; step error
     5  0.366   25.1 | 0.8310 0.0017 0.8323 0.8337 | -0.00002
    10  0.731   50.3 | 0.6954 0.0021 0.6978 0.6991 | -0.00001
    30  2.194  150.9 | 0.3840 0.0022 0.3840 0.3874 | +0.00018
    60  4.388  301.8 | 0.2157 0.0018 0.2143 0.2171 | +0.00051
Decay-rate kappa, change on finer grid and basis: +0.0002 %
kappa(t) at 10 1/ps: time fs, trajectories, parabolic barrier
    29.3 0.9099 0.9110
    73.1 0.8113 0.8144
   146.3 0.7318 0.7353
   292.6 0.6974 0.7018
   585.1 0.6954 0.6991
Plateau window 586 to 837 fs; late minus early half +0.00015
k_TST full integral 7.6123e+06 1/s; harmonic 7.7345e+06 1/s
k reactive flux 5.2933e+06 +- 1.6e+04 1/s
k decay rate 5.3120e+06 1/s; k Kramers 5.4070e+06 1/s
Inverse rate 1/k for one of the four hop directions, reactive flux 0.1889 microseconds
Barrier/kT 8, 60 1/ps: kappa/Kramers - 1 = -2.206 %; strong-friction limit -2.737 %; leading term -2.344 %
Barrier/kT 16, 60 1/ps: kappa/Kramers - 1 = -1.037 %; strong-friction limit -1.249 %; leading term -1.172 %
Weak friction 0.3 1/ps, 5000 pairs: loss/kT 1.51
  plateau 0.374 +- 0.009; Kramers 0.989; first well reached 0.989
Tunnelling factor 1.00225; well quantum factor 1.00449; product 1.00675
Memory time 0.02 ps: Grote-Hynes kappa 0.7411, change +6.02 %
Cosine row: frequency 15.186 1/ps, Kramers rate / double-well rate 0.813
Barrier error of 0.05 eV changes exp(-Vb/kT) by a factor 3.63
OK
```
